# 2p decay: dropping the nonrelativistic assumption

Take one electron bound to an infinitely heavy point nucleus, with $\hbar=c=m_e=1$, $\xi=Z\alpha\ll1$, $L=\ln\xi^{-2}$ and $s=\xi r$. Rates refer to the electric-dipole (E1) decay $2p\to1s$. Of the radiative corrections we keep the leading logarithm, represented by the Lamb-shift potential $\delta V=\frac43\alpha\xi L\,\delta^3(\mathbf r)$.

## Where the assumption enters

Schrödinger wave functions and a photon field uniform over the ion give

$$\Gamma_0=\tfrac43\alpha\omega_0^3|\mathbf d|^2=(2/3)^8\alpha\xi^4,$$

with $\omega_0=3\xi^2/8$ and $\mathbf d=\langle1s|\mathbf r|2p\rangle$. The 2p function vanishes at the origin, so $\delta V$ perturbs the 1s state alone:

$$\delta E=\frac{4\alpha}{3\pi}\xi^4L,\qquad \delta\psi=\frac{\delta E}{\xi^2}\left[s+\ln2s+\gamma_E-\frac52-\frac1{2s}\right]\psi_{1s},$$

where $\gamma_E$ is Euler's constant. Averaging the bracket with the dipole weight $s^4e^{-3s/2}$ gives $\delta d/d=(\frac{131}{48}+\ln\frac43)\,\delta E/\xi^2$. With $\delta\omega=-\delta E$, the relative rate change is

$$\Delta_{\rm rad}=3\frac{\delta\omega}{\omega_0}+2\frac{\delta d}{d}=C\frac\alpha\pi\xi^2L,\qquad C=\frac83\ln\frac43-\frac{61}{18},$$

so $C$ = −2.62. Spin has not entered, so $2p_{1/2}$ and $2p_{3/2}$ share this result.

## Dropping it

The electron velocity and $\omega_0r$ are both of order $\xi$, so Dirac wave functions and retardation must be restored together. The retarded E1 rate, summed over final spin, is

$$\Gamma_D=\tfrac43\alpha\omega\sum\left|\langle1s|\,j_0\boldsymbol\alpha+\tfrac12j_2[3\mathbf n(\mathbf n\cdot\boldsymbol\alpha)-\boldsymbol\alpha]\,|2p\rangle\right|^2,$$

with Dirac matrices $\boldsymbol\alpha$, $\mathbf n=\mathbf r/r$ and spherical Bessel functions $j_l(\omega r)$.

Write the spinors as $(g\Omega_\kappa,\,if\Omega_{-\kappa})$, where $\boldsymbol\sigma\cdot\mathbf n\,\Omega_\kappa=-\Omega_{-\kappa}$ and $\kappa=-1,1,-2$ for $1s$, $2p_{1/2}$, $2p_{3/2}$. The identity $i\,\mathbf n\times\boldsymbol\sigma=[\boldsymbol\sigma\cdot\boldsymbol\ell,\mathbf n]$, with orbital angular momentum $\boldsymbol\ell$, reduces the rate to $\Gamma_D=\frac49\alpha\omega M^2$:

$$M=\int_0^\infty\!r^2dr\,\left[(g_1f_2-f_1g_2)(j_0+j_2)+(\kappa_2+1)(g_1f_2+f_1g_2)(j_0-\tfrac12j_2)\right].$$

On $g$, $f$ and $\kappa$, indices 1 and 2 mean 1s and 2p. The Dirac–Coulomb functions, normalised to $\int(g^2+f^2)r^2dr=1$, are (upper signs for $g$)

$$g,f\propto\pm\sqrt{1\pm E}\;\rho^{\gamma-1}e^{-\rho/2}\left[(N-\kappa)\left(1-\frac{\nu\rho}{2\gamma+1}\right)\mp\nu\right].$$

Here $\nu=1$ for $2p_{1/2}$ and $0$ otherwise, $\gamma=\sqrt{\kappa^2-\xi^2}$, $N=\sqrt{\nu^2+2\nu\gamma+\kappa^2}$, $\rho=2s/N$, and the energy is $E=(\nu+\gamma)/N$.

Inserting $j_0\simeq1-(\omega r)^2/6$ and $j_2\simeq(\omega r)^2/15$ turns each integral into a gamma function. Expansion in $\xi^2$ gives

$$\omega=E_{2p}-E_{1s}\simeq\omega_0(1+a\xi^2),\qquad |M|\simeq\frac{16\sqrt6}{81}\,\xi\,[1+(b+b')\xi^2],$$

where $b$ comes from the wave functions at $j_0=1$, $j_2=0$, and $b'$ from retardation. The first correction to the rate is therefore

$$\Delta_{\rm rel}=K\xi^2,\qquad K=a+2b+2b'.$$

| Level | $a$ | $b$ | $b'$ | $K$ |
|---|---|---|---|---|
| $2p_{1/2}$ | $\frac{11}{48}$ | $\frac12\ln\frac98-\frac{17}{96}$ | $\frac1{16}$ | $\ln\frac98$ |
| $2p_{3/2}$ | $\frac5{16}$ | $-\frac14\ln\frac{32}{27}-\frac1{96}$ | $-\frac7{32}$ | $-\frac7{48}-\frac12\ln\frac{32}{27}$ |

To first order in each correction, omitting cross terms, $\Gamma=\Gamma_0(1+\Delta_{\rm rel}+\Delta_{\rm rad})$.

## Size in Mg¹¹⁺

For $Z$ = 12, we have $\xi^2$ = 0.00767, $L$ = 4.87 and $\Gamma_0$ = 1.30 × 10¹³ s⁻¹. The last column below uses numerical integration of the unexpanded $M$.

| Level | $\Delta_{\rm rad}$ | $\Delta_{\rm rel}$ | $\Delta_{\rm rel}/\Delta_{\rm rad}$ | $\Gamma_D/\Gamma_0-1$ |
|---|---|---|---|---|
| $2p_{1/2}$ | −2.27 × 10⁻⁴ | 9.032 × 10⁻⁴ | −3.97 | 9.042 × 10⁻⁴ |
| $2p_{3/2}$ | −2.27 × 10⁻⁴ | −0.001770 | 7.78 | −0.001774 |

For both levels the relativistic term exceeds the radiative logarithm in magnitude, while the higher Dirac orders, $\Gamma_D/\Gamma_0-1-\Delta_{\rm rel}$, amount to less than a tenth of it. The two corrections have opposite signs for $2p_{1/2}$ and the same sign for $2p_{3/2}$.

The $2p_{1/2}$ rate thus exceeds the $2p_{3/2}$ rate by a fraction 0.00267 of $\Gamma_0$. The radiative logarithm cancels in this difference.